# Silica bonds broken by each abrasive contact during oxide polishing

A silicon wafer coated with oxide is pressed against a wet pad carrying silica particles. The oxide recedes at 200 nm/min, and at any instant 0.1 particles per square micrometre of wafer are active: pressed against the oxide and sliding. How many silica bonds must each contact break?

These two figures fix a rate per contact, not a number. If each contact lasted twice as long, with the same density at every instant, each would break twice as many bonds while the oxide receded no faster. A number therefore needs one more datum, the mean life of a contact. Here it follows from an assumed mean sliding path of 10 µm at a speed of 1 m/s. The path is about the width of a pad asperity spot, but that width does not fix it: a particle held by the pad moves with its spot and can slide much farther.

## Back of the envelope

The oxide loses 200/60 = 3.33 nm each second. Silica holds about 22 silicon atoms per nm³, so 73.5 silicon atoms leave each nm² per second. Freeing one costs two bonds, as shown below, which makes 147 bonds per nm² per second. Each active contact serves 10 µm², or \(10^7\) nm², and must break

\[
147\times10^{7}\approx1.5\times10^{9}\ \text{bonds per second}.
\]

A contact that slides 10 µm at 1 m/s lives 10 µs, so it breaks about 15 000 bonds, or 1.5 per nanometre slid.

## Controlled derivation

**Atoms.** With mass density \(\rho\), molar mass \(M\) of SiO₂ and Avogadro constant \(N_A\), the number of silicon atoms per volume is

\[
n=\frac{\rho N_A}{M}.
\]

For 2.2 g/cm³ and 60.08 g/mol, \(n=22.05\) nm⁻³.

**Bonds per atom.** In the ideal network each silicon atom is joined to four others by Si–O–Si bridges. Water opens a bridge by breaking one of its two Si–O bonds, leaving two Si–OH groups. "One broken bond" means one such opening. Suppose \(N\) atoms have been removed one at a time, and let \(C\) bridges have joined removed atoms to atoms still in place. If \(I\) bridges joined removed atoms to each other, counting bridge ends gives

\[
4N=2I+C ,
\]

apart from a term for bridges missing at the original surface, which is constant once all atoms of that surface have gone. All \(I+C\) bridges have been opened. Since \(I=2N-C/2\),

\[
I+C=2N+\frac{C}{2}.
\]

Between two moments after the original surface atoms have all gone, the openings per removed atom are therefore

\[
b=2+\frac{\Delta C}{2\,\Delta N}.
\]

The constant has dropped out. In steady polishing the surface keeps its statistical character, so \(\Delta C=0\) on average and \(b=2\). This agrees with the reaction SiO₂ + 2H₂O → Si(OH)₄, which uses one water molecule per opening. Random erosion of a model four-coordinated crystal gave 2.03 openings per atom; by the formula, the excess over 2 means that more bridges crossed the eroding front at the end of the counted interval than at its start.

**Rate per contact.** If the surface recedes at speed \(R\), the bonds broken per area and time are

\[
J=b\,n\,R .
\]

Let \(N_c\) be the number of active contacts per nominal wafer area. If contacts do all the removal, each breaks bonds at the mean rate

\[
\nu_c=\frac{J}{N_c}=\frac{b\,n\,R}{N_c}.
\]

**Number per contact.** Let \(\beta\) contacts be born per area and time, and let \(S(s)\) be the probability that a contact survives to age \(s\). Those alive now were born a time \(s\) ago and have survived, so

\[
N_c=\int_0^\infty \beta\,S(s)\,ds=\beta\tau ,
\]

because the integral of the survival probability is the mean life \(\tau\). Each birth accounts for \(J/\beta\) bonds. With mean sliding path \(L\) and speed \(V\) relative to the wafer, \(\tau=L/V\), and

\[
\boxed{B=\frac{J}{\beta}=\frac{J\tau}{N_c}=\frac{b\,n\,R\,L}{N_cV}}
\]

The average must run over all contacts born. A snapshot catches long-lived contacts more often, in proportion to their life \(t\), so the mean life of those it shows is \(\langle t^2\rangle/\langle t\rangle\). For exponentially distributed lives this is \(2\tau\); a simulation with random births gave \(1.99\,\tau\). Using the snapshot mean for \(\tau\) would double \(B\).

**Numbers.** The flux is \(J=2\times22.05\times3.33=147\) nm⁻² s⁻¹, and

\[
\nu_c=1.47\times10^{9}\ \text{s}^{-1},\qquad
\frac{\nu_c}{V}=1.47\ \text{nm}^{-1},\qquad
B=1.47\times10^{4}.
\]

The inputs justify only the order of magnitude. At fixed \(R\), \(V\) and \(L\), ten times fewer active contacts means ten times more bonds for each.

## How gentle is one contact?

\(B\) does not depend on the size of the contact, but the share of bonds broken along its path does. Suppose that the particles, of radius \(r_p=50\) nm, carry the whole polishing pressure \(P=20\) kPa. Each then bears \(F=P/N_c=200\) nN on average. This is an upper limit: a soft pad can bend around the particles, touch the wafer between them and carry part of the pressure itself.

For elastic contact, take the pressure \(p=p_0\sqrt{1-r^2/a^2}\) within a radius \(a\). A point force \(f\) displaces the two surfaces by a total of \(f/(\pi E^*s)\) at distance \(s\), where for equal materials \(E^*=E/[2(1-\nu^2)]\). With \(E=72\) GPa and Poisson ratio \(\nu=0.17\), \(E^*=37\) GPa. To sum the forces seen from a point at radius \(r\), integrate \(p\) along every straight line through that point; the factor \(s\) in the area element cancels the \(1/s\). On a line at angle \(\varphi\) to the radius, \(p\) is a half-ellipse of half-length \(\alpha\), with \(\alpha^2=a^2-r^2\sin^2\varphi\), and its integral is \(\pi p_0\alpha^2/(2a)\). Hence

\[
u(r)=\frac{1}{\pi E^*}\int_0^{\pi}\frac{\pi p_0}{2a}\,(a^2-r^2\sin^2\varphi)\,d\varphi
=\frac{\pi p_0}{4aE^*}\,(2a^2-r^2).
\]

To fit the sphere, \(u\) must fall as \(r^2/(2r_p)\), so \(p_0=2aE^*/(\pi r_p)\). The load is

\[
F=\int_0^a p\,2\pi r\,dr=\frac{2\pi a^2p_0}{3}=\frac{4E^*a^3}{3r_p},
\qquad a=\left(\frac{3Fr_p}{4E^*}\right)^{1/3}=5.9\ \text{nm}.
\]

The mean pressure \(F/(\pi a^2)\) is 1.8 GPa. This is well below the hardness of fused silica, roughly 9 GPa, so elastic contact is a reasonable start, though a hydrated surface may be softer.

A contact sweeps an area \(2aL\) when \(L\gg a\). A given point is therefore crossed at the rate

\[
\beta\,2aL=\frac{N_cV}{L}\,2aL=2aN_cV\approx1170\ \text{s}^{-1}.
\]

Treat the surface as layers of thickness \(d=n^{-1/3}=0.357\) nm, each with \(\sigma=bnd=15.7\) bonds per nm² to be broken. The fraction broken in one pass is

\[
p_1=\frac{B}{2aL\sigma}
=\frac{1.47\times10^4}{2\times5.87\times10^4\times15.73}
\approx0.8\,\% ,
\]

with lengths in nm. About 126 passes remove one layer. The mean depth removed per pass, \(p_1d\), is about 0.003 nm, far less than an atom's size. Per nanometre slid, a contact removes about 0.7 silicon atoms, while even a groove one atom wide and one atom deep would take about \(1/d=2.8\). On average, then, a contact does not plough a continuous groove. The average cannot tell sparse single-atom removal from rare larger chips.

## What bond kinetics this requires

The footprint covers \(\sigma\pi a^2\approx1700\) bonds. If all are equally open to attack, each must break at the rate

\[
k=\frac{\nu_c}{\sigma\pi a^2}=\frac{1.47\times10^9}{1703}
\approx8.6\times10^5\ \text{s}^{-1}.
\]

The longest crossing time is \(2a/V\approx12\) ns, during which a bond breaks with probability about 1 %. Depletion under the contact is therefore negligible. Assuming an attempt rate \(k_BT/h\), with \(h\) the Planck constant, write

\[
k=\frac{k_BT}{h}\,e^{-G/k_BT}
\quad\Longrightarrow\quad
G=k_BT\ln\frac{k_BT}{hk}.
\]

At 300 K, \(G\approx0.41\) eV. For comparison, assume that without contact the oxide would dissolve at 1 nm/min in liquid not yet saturated with silica. The rate per bond is then that recession speed divided by \(d\), and the same formula gives 0.84 eV. In this one-layer model, contact must lower the effective barrier by about 0.43 eV. The assumed 1 nm/min is generous: amorphous silica at room temperature usually dissolves far more slowly, even in mildly alkaline water. Each factor of ten in this rate adds \(k_BT\ln10\approx0.06\) eV, so at \(10^{-3}\) nm/min the static barrier would be about 1.02 eV and the required lowering about 0.6 eV. These are inferred values, not measured barriers, and the model does not say whether stress, better access of water or another process lowers them.

If the particles carried a tenth of the load at the same \(N_c\) and \(R\), \(a\) would shrink by \(10^{-1/3}\) and \(k\) would rise by \(10^{2/3}\). The required barrier would be 0.37 eV, although the contact pressure would be lower. \(B\) would not change.

## Comparison and limits

The quick estimate and the derivation agree because they make the same count; the derivation adds the conditions. The points below show what would change the result and what would not.

**Clusters.** If \(g\) silicon atoms leave together with \(e\) bridges intact inside, the cluster has \(4g-2e\) external bridge ends. When the whole solid leaves as such clusters, each external bridge is shared by two of them, so

\[
b=\frac{1}{g}\,\frac{4g-2e}{2}=2-\frac{e}{g}.
\]

For the 8-atom block of the model crystal, \(e=7\) and \(b=1.125\), giving about 8300 bonds per contact. For its 64-atom block, \(b=0.66\), giving about 4800. Removal as Si(OH)₄ is thus the costly case for net breaking.

**Healing.** If a fraction \(\eta\) of openings closes again, the net count is \((1-\eta)\) times the gross count, so the gross count is \(B/(1-\eta)\). Healing of half the openings raises it to about 29 000. The removed oxide alone would load the used slurry with 156 mg/L of silica, for a 300 mm wafer and 200 mL/min. That is comparable with the rough solubility of amorphous silica in neutral water, 0.1 g/L, so in a neutral slurry redeposition cannot be dismissed on solubility grounds alone. Alkaline slurry dissolves more, but its own silica particles dissolve too. At 12 % by mass and 50 nm radius they expose about 3500 m² per litre; at 1 nm/min they would release about 0.13 g/L each second, and even at a thousandth of that rate about 0.5 g/L each hour, which adds up during storage. Such a slurry can therefore be close to saturation before it reaches the wafer, and redeposition cannot be dismissed there either.

**Static dissolution.** The assumed 1 nm/min is 0.5 % of the removal. If it simply adds to the work of the contacts, \(B\) falls by 0.5 %. A slower, more realistic rate makes the correction smaller still. In a slurry already saturated by its own particles, which are slightly more soluble than the flat film, net static dissolution of the film stops or turns into slight deposition.

**Sliding path.** At fixed \(N_c\) and \(V\), \(B\) is proportional to \(L\). A particle lodged in the pad for 1 mm of sliding would break about 1.5 million bonds. One that slid only its own footprint diameter, 12 nm, would break about 17. The bonds broken per nanometre are the same in both cases.

**Energy and heat.** Friction with coefficient \(\mu=0.3\) supplies \(\mu PV/J\approx255\) eV per broken bond, against a few eV for an Si–O bond. The energy supply is ample, but this does not identify the mechanism. If all the friction heat enters the oxide, the centre of a particle contact warms by about 2.7 K. An isolated pad spot of radius 5 µm, with 1 % of the pad in contact, adds at most 2.1 K. Together they would shift the inferred barrier by less than 2 %. General warming of the pad and slurry is not included.

**The real process.** The pressure, speed, particle size and removal rate are round values in the usual range for oxide polishing. The active-contact density is much less certain. A slurry with 12 % silica by mass has a solids volume fraction \(\phi=0.058\). Counting the particles in a layer one diameter thick, over the fraction \(f=0.01\) of the wafer touched by the pad, gives

\[
N_c\approx f\,\frac{\phi}{\tfrac43\pi r_p^3}\,2r_p
=\frac{3f\phi}{2\pi r_p^2}\approx0.11\ \mu\text{m}^{-2}.
\]

This supports the supplied density as plausible, but it assumes that every such particle is active and that the pad neither collects nor excludes particles. Real pads and slurries may break both assumptions, and any error in \(N_c\) passes inversely into \(B\).

## Computed values

```
Removal rate: 200 nm/min
Active contact density: 0.1 per um2
Sliding speed: 1 m/s
Mean sliding path of a contact: 10 um
Silica density: 2.2 g/cm3
Silica molar mass: 60.08 g/mol
Particle diameter: 100 nm
Polishing pressure: 20 kPa
Young modulus: 72 GPa
Poisson ratio: 0.17 (none)
Friction coefficient: 0.3 (none)
Thermal conductivity: 1.4 W/(m K)
Heat capacity: 740 J/(kg K)
Temperature: 300 K
Pad contact fraction: 0.01 (none)
Pad spot radius: 5 um
Slurry solids mass fraction: 0.12 (none)
Wafer diameter: 300 mm
Slurry flow: 200 mL/min
Si atom density: 22.05 per nm3
Bridges cut per Si, random erosion: 2.031 (none)
Bond flux: 147 per nm2 per s
RESULT bonds per second per contact: 1.47e+09 1/s
RESULT bonds per nm slid: 1.47 1/nm
Mean contact life: 10 us
RESULT bonds per contact: 1.47e+04 bonds
Simulated snapshot life / mean life: 1.991 (none)
Force per particle, full load: 200 nN
Reduced modulus: 37.07 GPa
Footprint radius: 5.87 nm
Mean contact pressure: 1.847 GPa
Layer thickness: 0.3566 nm
Bonds per layer area: 15.73 per nm2
Passes over a point: 1174 1/s
Fraction of layer bonds broken per pass: 0.7961 %
Passes per layer removed: 125.6 passes
Bonds under footprint: 1703 bonds
Rate constant of a loaded bond: 8.633e+05 1/s
Effective barrier under load: 0.4083 eV
Static dissolution assumed: 1 nm/min
Static share of removal: 0.5 %
Effective static barrier: 0.8409 eV
Barrier, particles carry 10% load: 0.3687 eV
Bridges cut per Si, 8-Si clusters: 1.125 (none)
Bonds per contact, 8-Si clusters: 8269 bonds
Bridges cut per Si, 64-Si clusters: 0.6562 (none)
Bonds per contact, 64-Si clusters: 4824 bonds
Gross bonds per contact, half heal: 2.94e+04 bonds
Particle contact heating: 2.738 K
Pad spot heating, upper bound: 2.143 K
Friction work per broken bond: 254.8 eV
Slurry solids volume fraction: 0.05837 (none)
Contact density from slurry: 0.1115 per um2
Removed silica in used slurry: 155.5 mg/L
```
